# Conformal filling of digitised cavities from a thresholded wall-distance map: a numerical check

```python
"""Ideal conformal filling of a digitised cavity.
Result under test: with d = distance to the wall and
  tau(x) = max over paths from the reservoir to x of (min of d on the path),
a gas cell is filled if tau = d and lies in a frozen void if tau < d; the void
froze at film thickness tau. Flooding {d > t} from the mouth at successive t
gives the same answer with tau rounded up to the next t. h = cell size, t = film thickness, z = depth below the
field surface, w(z) = trench half-width. Lengths are in nm unless stated.
Array axis 0 runs downwards; its first layer is the gas reservoir."""
import heapq
import numpy as np
from scipy import ndimage, constants as const
from scipy.integrate import quad
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)


def wall_distance(gas, h):
    """Distance to the nearest solid cell centre, less half a cell."""
    return ndimage.distance_transform_edt(gas, sampling=h) - h / 2


def flood(mask):
    """Part of mask joined through cell faces to the top layer."""
    lab, n = ndimage.label(mask)
    keep = np.zeros(n + 1, bool)
    keep[lab[0].ravel()] = True
    keep[0] = False
    return keep[lab]


def freeze_by_steps(d, steps):
    """Thickness step at which each void cell is cut off (0 = no void)."""
    open_gas = flood(d > 0)
    frozen = np.zeros(d.shape)
    for t in steps:
        still_open = flood(open_gas & (d > t))
        frozen[open_gas & ~still_open & (d > t)] = t
        open_gas = still_open
    return frozen


def closure_map(d):
    """tau by a priority flood that always extends the widest access."""
    p = np.pad(d, 1, constant_values=-1.0)
    strides = [int(np.prod(p.shape[k + 1:])) for k in range(p.ndim)]
    moves = strides + [-s for s in strides]
    flat = p.ravel().tolist()
    tau = [0.0] * len(flat)
    index = np.arange(p.size).reshape(p.shape)
    top = index[(1,) + (slice(1, -1),) * (p.ndim - 1)].ravel().tolist()
    heap = []
    for i in top:
        if flat[i] > 0:
            tau[i] = flat[i]
            heap.append((-flat[i], i))
    heapq.heapify(heap)
    while heap:
        minus_level, i = heapq.heappop(heap)
        level = -minus_level
        for m in moves:
            j = i + m
            if flat[j] > 0 and tau[j] == 0.0:
                tau[j] = min(level, flat[j])
                heapq.heappush(heap, (-tau[j], j))
    return np.array(tau).reshape(p.shape)[(slice(1, -1),) * p.ndim]


def find_voids(d, tau, h):
    """Resolved voids as (tau, max d, mask), and the seam artefacts."""
    lab, n = ndimage.label((tau > 0) & (tau < d))
    ids = np.arange(1, n + 1)
    low = np.array(ndimage.minimum(tau, lab, ids))
    high = np.array(ndimage.maximum(tau, lab, ids))
    assert np.array_equal(low, high)      # one closure thickness per void
    dmax = np.array(ndimage.maximum(d, lab, ids))
    big = dmax - low > 1.5 * np.sqrt(d.ndim) * h
    voids = [(low[i], dmax[i], lab == i + 1) for i in np.flatnonzero(big)]
    return voids, (dmax - low)[~big]


def compare_methods(d, tau, steps):
    """Stepwise flooding against the step predicted from tau."""
    frozen = freeze_by_steps(d, steps)
    first = steps[np.searchsorted(steps, tau, side="left")]
    expected = np.where((tau > 0) & (d > first), first, 0.0)
    assert np.array_equal(frozen, expected)
    return frozen


def check_restart(d, t, h):
    """Recompute the distance map from the film surface at thickness t."""
    open_gas = flood(d > t)
    assert open_gas.any()
    diff = (wall_distance(open_gas, h) - (d - t))[open_gas]
    assert diff.min() >= -h / 2 - 1e-9
    assert diff.max() <= (np.sqrt(2) - 0.5) * h + 1e-9
    return diff.min(), diff.max()


# Random cavity: both algorithms, and the restart property
noise = ndimage.gaussian_filter(rng.normal(size=(160, 160)), 4)
random_gas = noise > -0.3 * noise.std()
random_gas[:12] = True
d_random = wall_distance(random_gas, 1.0)
tau_random = closure_map(d_random)
steps_random = np.arange(1, int(d_random.max() / 0.37) + 3) * 0.37
frozen_random = compare_methods(d_random, tau_random, steps_random)
n_random = ndimage.label(frozen_random > 0)[1]
assert n_random >= 3
check_restart(d_random, 2.2, 1.0)

# Three-dimensional bottle: sphere of radius R below a neck of radius r
R, r, z_centre = 20.0, 6.0, 30.0
c = np.arange(-23, 24)
Z, Y, X = np.meshgrid(np.arange(-12, 54), c, c, indexing="ij")
rho = np.hypot(X, Y)
bottle = (Z < 0) | ((rho < r) & (Z < z_centre)) | (
    np.hypot(rho, Z - z_centre) < R)
d_bottle = wall_distance(bottle, 1.0)
bottle_voids, _ = find_voids(d_bottle, closure_map(d_bottle), 1.0)
assert len(bottle_voids) == 1
bottle_tau, _, bottle_mask = bottle_voids[0]
rim = np.arcsin(r / R)


def void_radius(angle):
    """Radius of the exact void outline, angle measured from the neck axis."""
    if angle >= rim:
        return R - r
    b = R * np.cos(angle - rim)
    return b - np.sqrt(max(b * b - R * R + r * r, 0.0))


def volume_element(angle):
    return 2 * np.pi / 3 * void_radius(angle) ** 3 * np.sin(angle)


bottle_volume = quad(volume_element, 0, rim)[0] + quad(
    volume_element, rim, np.pi)[0]
radius_exact = (3 * bottle_volume / (4 * np.pi)) ** (1 / 3)
radius_cells = (3 * bottle_mask.sum() / (4 * np.pi)) ** (1 / 3)
assert abs(bottle_tau - r) <= np.sqrt(3)
assert abs(radius_cells - radius_exact) < 1.0   # one cell

# Two-tier trench
node_z = np.array([0.0, 120.0, 300.0, 420.0, 600.0])
node_w = np.array([30.0, 42.0, 24.0, 36.0, 20.0])
depth, joint = node_z[-1], node_z[2]
growth = 0.1


def half_width(z):
    """Half-width and its slope, joined by half cosine waves."""
    k = np.clip(np.searchsorted(node_z, z, side="right") - 1, 0, 3)
    span = node_z[k + 1] - node_z[k]
    rise = node_w[k + 1] - node_w[k]
    u = np.pi * (z - node_z[k]) / span
    return (node_w[k] + rise * (1 - np.cos(u)) / 2,
            rise * np.pi / (2 * span) * np.sin(u))


def make_trench(h):
    x = (np.arange(round(120 / h)) + 0.5) * h - 60
    z = (np.arange(round(660 / h)) + 0.5) * h - 50
    w = half_width(z)[0]
    gas = (z[:, None] < 0) | (
        (np.abs(x)[None, :] < w[:, None]) & (z[:, None] < depth))
    return x, z, gas


def film_surface(t):
    """Right-hand film surface: arc about the mouth corner, then side wall."""
    phi = np.linspace(0, np.pi / 2, 4001)[:-1]
    z = np.linspace(0, depth, 60001)
    w, slope = half_width(z)
    norm = np.sqrt(1 + slope ** 2)
    xs = np.concatenate([node_w[0] - t * np.sin(phi), w - t / norm])
    zs = np.concatenate([-t * np.cos(phi), z + t * slope / norm])
    return xs, zs


def outline_void(t, z0, z1):
    """Area, wall length and height of the gap between depths z0 and z1."""
    xs, zs = film_surface(t)
    xm, zm = (xs[1:] + xs[:-1]) / 2, (zs[1:] + zs[:-1]) / 2
    dx, dz = np.diff(xs), np.diff(zs)
    use = (xm > 0) & (zm > z0) & (zm < z1)
    return (2 * np.sum(xm[use] * dz[use]),
            2 * np.sum(np.hypot(dx[use], dz[use])), np.sum(dz[use]))


tiers = [("upper", 0.0, joint, node_w[0]), ("lower", joint, depth, node_w[2])]
reference = [outline_void(t, z0, z1) for _, z0, z1, t in tiers]
z_fine = np.linspace(0, depth, 60001)
w_fine = half_width(z_fine)[0]
trench_area = 2 * np.sum((w_fine[1:] + w_fine[:-1]) / 2 * np.diff(z_fine))

# Dense wall points for an independent distance
top_x = np.arange(node_w[0], 70, 0.01)
floor_x = np.arange(0, node_w[-1], 0.01)
wall = np.vstack([np.column_stack([w_fine, z_fine]),
                  np.column_stack([top_x, 0 * top_x]),
                  np.column_stack([floor_x, 0 * floor_x + depth])])
tree = cKDTree(wall)

print("TRENCH (half-widths at mouth, bow, joint, bow, bottom)")
print("half-widths [nm]:", *node_w, " at depths [nm]:", *node_z)
print(f"growth per cycle {growth} nm; trench section {trench_area:.0f} nm2")
for (name, _, _, t), (area, outline, height) in zip(tiers, reference):
    print(f"continuum {name} void: closes at {t:.2f} nm, area {area:.0f} nm2,"
          f" height {height:.1f} nm, wall {outline:.0f} nm")
print("GRID RESULTS")
for h in (1.0, 0.5, 0.25):
    x, z, gas = make_trench(h)
    d = wall_distance(gas, h)
    tau = closure_map(d)
    rows, cols = np.nonzero(gas)
    pick = rng.choice(rows.size, 4000, replace=False)
    points = np.column_stack([np.abs(x[cols[pick]]), z[rows[pick]]])
    error = d[rows[pick], cols[pick]] - tree.query(points)[0]
    assert error.min() >= -h / 2 - 0.01     # 0.01: spacing of wall points
    assert error.max() <= (np.sqrt(2) - 0.5) * h + 0.01
    print(f"h = {h} nm: distance error {error.min():.3f} to "
          f"{error.max():.3f} nm")
    voids, artefacts = find_voids(d, tau, h)
    assert len(voids) == 2
    voids.sort(key=lambda v: np.nonzero(v[2])[0].min())
    total = 0.0
    for (name, _, _, t), ref, (tv, dmax, mask) in zip(tiers, reference, voids):
        area = mask.sum() * h * h
        total += area
        shift = (area - ref[0]) / ref[1]
        assert abs(tv - t) <= np.sqrt(2) * h
        assert abs(shift) < h               # mean wall displacement
        zv = z[np.nonzero(mask)[0]]
        print(f"  {name}: tau {tv:.3f} nm, max d {dmax:.3f} nm, area "
              f"{area:.0f} nm2, depth {zv.min() - h/2:.1f}-"
              f"{zv.max() + h/2:.1f} nm, wall shift {shift:.3f} nm")
    print(f"  void fraction {100 * total / trench_area:.2f} %; "
          f"{artefacts.size} seam artefacts, largest d - tau "
          f"{artefacts.max(initial=0.0):.3f} nm")
    if h == 0.5:
        steps = np.arange(1, int(d.max() / growth) + 3) * growth
        frozen = compare_methods(d, tau, steps)
        for (name, *_), (_, _, mask) in zip(tiers, voids):
            deepest = np.argmax(np.where(mask, d, -1))
            t_cut = frozen.ravel()[deepest]
            print(f"  stepwise flood: {name} void cut off at {t_cut:.1f} nm, "
                  f"cycle {round(t_cut / growth)}")
        low, high = check_restart(d, 27.0, h)
        print(f"  restart at 27 nm: distance mismatch {low:.3f} to "
              f"{high:.3f} nm")
ideal_fraction = sum(v[0] for v in reference) / trench_area
print(f"continuum void fraction {100 * ideal_fraction:.2f} %")
print("OTHER CAVITIES (lengths in cells)")
print(f"random cavity: {n_random} frozen regions of any size, both methods agree")
print(f"bottle R = {R:.0f}, r = {r:.0f}: tau {bottle_tau:.2f}, "
      f"equivalent void radius {radius_cells:.3f}, exact {radius_exact:.3f}")


# Neglected effects
def slit_transmission(length, m=800):
    """Molecular-flow transmission of a slit; length in units of its gap."""
    edge = np.linspace(0, length, m + 1)
    mid = (edge[1:] + edge[:-1]) / 2

    def half_sine(s):
        return s / np.sqrt(1 + s * s) / 2

    reach = half_sine(edge[None, :] - mid[:, None])
    kernel = np.diff(reach, axis=1)
    leave = np.linalg.solve(np.eye(m) - kernel, 0.5 - half_sine(length - mid))
    first_hit = np.diff(edge - np.sqrt(1 + edge ** 2))
    return np.sqrt(1 + length ** 2) - length + first_hit @ leave


def slit_monte_carlo(length, n):
    """The same transmission by following diffusely reflected molecules."""
    s, y = rng.uniform(-1, 1, n), rng.random(n)
    pos = np.where(s > 0, 1 - y, y) / np.abs(s) * np.sqrt(1 - s * s)
    passed = 0
    while pos.size:
        passed += np.sum(pos >= length)
        pos = pos[(pos > 0) & (pos < length)]
        s = rng.uniform(-1, 1, pos.size)
        pos = pos + s / np.sqrt(1 - s * s)
    return passed / n


W5, W5_mc = slit_transmission(5.0), slit_monte_carlo(5.0, 200000)
assert abs(W5 - W5_mc) < 0.006              # about five standard errors

temperature, pressure_torr, pulse = 473.0, 0.1, 1.0
size, coverage, film_density = 0.6, 0.95, 3.0
mass = 72.09 * const.atomic_mass            # trimethylaluminium
kT = const.k * temperature
pressure = pressure_torr * const.torr
flux_per_pa = 1 / np.sqrt(2 * np.pi * mass * kT)
maxwell = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
               0, np.inf)[0] * np.sqrt(kT / mass) / kT
assert abs(maxwell / flux_per_pa - 1) < 1e-7
formula_mass = 2 * 26.98 + 3 * 16.00
al_density = 2 * film_density * const.N_A / formula_mass * 1e-21
uptake = al_density * growth                # molecules per nm2 and cycle
free_path = kT / (np.sqrt(2) * np.pi * (size * 1e-9) ** 2 * pressure)


def exposure(wall_length, gap, transmission):
    """Pressure times time, in Torr s, to cover the wall behind a gap."""
    dose = uptake * wall_length / (gap * transmission)
    return dose * 1e18 / flux_per_pa / const.torr


print("NEGLECTED EFFECTS (rough inputs)")
print(f"T {temperature:.0f} K, precursor {pressure_torr} Torr for {pulse} s, "
      f"diameter {size} nm, film {film_density} g/cm3")
print(f"uptake {uptake:.2f} per nm2 and cycle; mean free path "
      f"{free_path * 1e6:.0f} um")
print(f"slit transmission, length/gap 5: equation {W5:.4f}, "
      f"Monte Carlo {W5_mc:.4f}")
gap0 = 2 * node_w[0]
W_open = slit_transmission(depth / gap0)
print(f"open trench as {gap0:.0f} nm slit: transmission {W_open:.3f}, "
      f"exposure {exposure(2 * depth, gap0, W_open):.2e} Torr s")
for (name, z0, z1, t), ref in zip(tiers, reference):
    t_early = t - size / 2
    early = outline_void(t_early, z0, z1)[0]
    thin = outline_void(coverage * t, z0, z1)[0]
    assert early > ref[0] and thin > ref[0]
    xs, zs = film_surface(t_early)
    xm, zm = (xs[1:] + xs[:-1]) / 2, (zs[1:] + zs[:-1]) / 2
    neck = np.sum(np.diff(zs)[(xm < size) & (np.abs(zm - z0) < 60)])
    W = slit_transmission(neck / size)
    need = exposure(ref[1], size, W)
    print(f"{name}: molecule size at neck only: closes at {t_early:.2f} nm, area "
          f"{early:.0f} nm2 (+{100 * (early / ref[0] - 1):.1f} %)")
    print(f"  film {100 * (1 - coverage):.0f} % thinner inside: area "
          f"{thin:.0f} nm2 (+{100 * (thin / ref[0] - 1):.1f} %)")
    print(f"  last {size} nm gap as uniform slit: neck length {neck:.1f} nm, transmission "
          f"{W:.3f}, exposure {need:.2e} Torr s")
print(f"exposure supplied per pulse {pressure_torr * pulse:.2e} Torr s")
print("verified")
```

Printed output:

```
TRENCH (half-widths at mouth, bow, joint, bow, bottom)
half-widths [nm]: 30.0 42.0 24.0 36.0 20.0  at depths [nm]: 0.0 120.0 300.0 420.0 600.0
growth per cycle 0.1 nm; trench section 37800 nm2
continuum upper void: closes at 30.00 nm, area 2978 nm2, height 227.3 nm, wall 458 nm
continuum lower void: closes at 24.00 nm, area 3125 nm2, height 238.6 nm, wall 480 nm
GRID RESULTS
h = 1.0 nm: distance error -0.493 to 0.488 nm
  upper: tau 29.500 nm, max d 41.500 nm, area 3060 nm2, depth 16.0-226.0 nm, wall shift 0.180 nm
  lower: tau 23.500 nm, max d 35.500 nm, area 3198 nm2, depth 316.0-536.0 nm, wall shift 0.153 nm
  void fraction 16.56 %; 0 seam artefacts, largest d - tau 0.000 nm
h = 0.5 nm: distance error -0.246 to 0.240 nm
  upper: tau 29.750 nm, max d 41.750 nm, area 3016 nm2, depth 11.0-226.0 nm, wall shift 0.082 nm
  lower: tau 23.750 nm, max d 35.750 nm, area 3166 nm2, depth 311.0-537.5 nm, wall shift 0.086 nm
  void fraction 16.35 %; 0 seam artefacts, largest d - tau 0.000 nm
  stepwise flood: upper void cut off at 29.8 nm, cycle 298
  stepwise flood: lower void cut off at 23.8 nm, cycle 238
  restart at 27 nm: distance mismatch -0.244 to 0.219 nm
h = 0.25 nm: distance error -0.124 to 0.115 nm
  upper: tau 29.875 nm, max d 41.875 nm, area 2989 nm2, depth 7.8-226.5 nm, wall shift 0.025 nm
  lower: tau 23.875 nm, max d 35.875 nm, area 3140 nm2, depth 307.8-537.8 nm, wall shift 0.032 nm
  void fraction 16.22 %; 0 seam artefacts, largest d - tau 0.000 nm
continuum void fraction 16.14 %
OTHER CAVITIES (lengths in cells)
random cavity: 32 frozen regions of any size, both methods agree
bottle R = 20, r = 6: tau 5.50, equivalent void radius 14.087, exact 14.011
NEGLECTED EFFECTS (rough inputs)
T 473 K, precursor 0.1 Torr for 1.0 s, diameter 0.6 nm, film 3.0 g/cm3
uptake 3.54 per nm2 and cycle; mean free path 306 um
slit transmission, length/gap 5: equation 0.3564, Monte Carlo 0.3558
open trench as 60 nm slit: transmission 0.241, exposure 1.55e-04 Torr s
upper: molecule size at neck only: closes at 29.70 nm, area 3116 nm2 (+4.6 %)
  film 5 % thinner inside: area 3680 nm2 (+23.6 %)
  last 0.6 nm gap as uniform slit: neck length 17.0 nm, transmission 0.121, exposure 1.18e-02 Torr s
lower: molecule size at neck only: closes at 23.70 nm, area 3269 nm2 (+4.6 %)
  film 5 % thinner inside: area 3713 nm2 (+18.8 %)
  last 0.6 nm gap as uniform slit: neck length 28.0 nm, transmission 0.084, exposure 1.77e-02 Torr s
exposure supplied per pulse 1.00e-01 Torr s
verified
```
